# Why fast basal-plane desorption can nearly stop growth at one monolayer

A model film at 1000 K, with a site area like that of MoS2 and assumed energy barriers, covers 95% of an oxide in about 290 s. At that moment a second layer covers at most 0.027% of the area and grows at no more than \(9\times10^{-4}\) of the mean rate at which the first layer grew. The supply has not changed: every site still receives 0.05 growth units per second. What has changed is the surface on which they land.

## The setting

Growth units land at rate \(f\) per site and second on a square lattice of spacing \(a\). They hop at total rate \(h\) and desorb after a mean time \(\tau\), the residence time. Two units that meet form an immobile dimer that never breaks: this is irreversible dimer nucleation. The metal-bearing unit limits growth, the chalcogen is in excess, every unit sticks on landing, and steps have no extra barrier. Units captured at an edge are assumed to rearrange along it quickly enough to keep islands compact. Without this, the first-layer edge would grow fingers, because a bump reaches oxide where adatoms are denser and captures more than its share. Subscript 1 denotes the oxide and 2 the basal plane. Lengths in formulas are in sites, so that \(D=h/4\) and the diffusion length is

\[
\lambda=\sqrt{D\tau}=\tfrac12\sqrt{h\tau}.
\]

With attempt rate \(\nu=10^{13}\) s\(^{-1}\), \(\tau=\nu^{-1}e^{E_{\rm des}/k_BT}\) and \(h=\nu e^{-E_{\rm diff}/k_BT}\). The barriers \((E_{\rm des},E_{\rm diff})\) are (1.20, 0.60) eV on the oxide and (0.70, 0.30) eV on the basal plane. These give

- oxide: \(\tau_1=1.12\times10^{-7}\) s, \(h_1=9.5\times10^{9}\) s\(^{-1}\), \(\lambda_1=4.88\) nm;
- basal plane: \(\tau_2=3.37\times10^{-10}\) s, \(h_2=3.08\times10^{11}\) s\(^{-1}\), \(\lambda_2=1.53\) nm.

## First contribution: how many adatoms are present

Let \(n\) be the adatom density per site and \(J=kn^2\) the dimer rate per site. Each dimer removes two adatoms, so far from any island edge

\[
f=\frac n\tau+2kn^2,\qquad
n=\frac{\sqrt{1+8kf\tau^2}-1}{4k\tau}.
\]

If \(8kf\tau^2\ll1\), the root is \(1+4kf\tau^2\) to first order. Then \(n=f\tau\) and \(J=k(f\tau)^2\). One factor \(\tau\) is the chance that an adatom is present, the other the chance that a partner is.

In the opposite limit \(n\to\sqrt{f/2k}\) and \(J\to f/2\): nearly every adatom pairs, and a longer residence no longer helps. The square law therefore belongs to fast desorption. In the example the pairing fraction \(2kn\tau\) is \(4\times10^{-6}\) on the oxide and \(2\times10^{-9}\) on the basal plane, so both lie deep in the first limit.

## Second contribution: how quickly adatoms meet

The coefficient \(k\) also depends on \(\tau\), though weakly. Let \(g(\mathbf r)\) be the probability that two sites separated by \(\mathbf r\) are both occupied. A pair appears when either member lands beside an existing adatom (rate \(2fn\)), disappears when either desorbs (rate \(2/\tau\)), and its separation hops at rate \(2h\). Meeting sets \(g(0)=0\), which a sink \(Q\) at the origin enforces:

\[
2fn-\frac2\tau g+2h(\bar g-g)-Q\,\delta_{\mathbf r,0}=0,
\]

where \(\bar g\) is the mean over the four neighbours. Without the sink, \(f=n/\tau\) gives \(g=n^2\). With it, \(g=n^2-QG\), where \(G\) solves \((2/\tau)G+2h(G-\bar G)=\delta_{\mathbf r,0}\). The condition \(g(0)=0\) gives \(Q=n^2/G(0)\). The sink counts each pair twice, once from each member, so \(J=Q/2\) and \(k=1/[2G(0)]\).

A Fourier transform gives, with \(z=h/(h+1/\tau)\),

\[
G(0)=\frac{1}{2(h+1/\tau)}\left\langle\frac{1}{1-\frac z2(\cos q_x+\cos q_y)}\right\rangle ,
\]

the average running over all wavevectors. Put \(q_x=u+v\), \(q_y=u-v\), so that \(\frac12(\cos q_x+\cos q_y)=\cos u\cos v\). The average over \(v\) follows from \(\langle1/(1-A\cos v)\rangle=1/\sqrt{1-A^2}\) with \(A=z\cos u\). The remaining average is

\[
\left\langle\frac1{\sqrt{1-z^2\cos^2u}}\right\rangle=\frac2\pi K(z),\qquad
K(z)=\int_0^{\pi/2}\!\frac{du}{\sqrt{1-z^2\cos^2u}} .
\]

Hence

\[
k=\frac{\pi(h+1/\tau)}{2K(z)} .
\]

For many hops before desorption, \(h\tau\gg1\), set \(\epsilon^2=1-z^2\approx2/(h\tau)\). The denominator in \(K\) is \(\sqrt{\epsilon^2+z^2\sin^2u}\). Split the integral at \(\delta\) with \(\epsilon\ll\delta\ll1\). The part below \(\delta\) is \(\int_0^\delta du/\sqrt{\epsilon^2+u^2}\approx\ln(2\delta/\epsilon)\), and the part above is \(\int_\delta^{\pi/2}du/\sin u\approx\ln(2/\delta)\). Their sum is \(\ln(4/\epsilon)=\frac12\ln(8h\tau)\), so

\[
k\simeq\frac{\pi h}{\Lambda},\qquad \Lambda=\ln(8h\tau),\qquad
J\simeq\frac{\pi h f^2\tau^2}{\Lambda}.
\]

The logarithm reflects the overlapping paths of a two-dimensional walk: an adatom keeps revisiting sites it has already searched. Since \(d\ln\Lambda/d\ln\tau=1/\Lambda\), the local exponent of \(J\) in \(\tau\), at fixed \(f\) and \(h\), is \(2-1/\Lambda\). On the basal plane \(\Lambda_2=6.72\), which gives 1.85. "Residence time squared" is thus correct up to a slow logarithm.

A simulation of individual hopping adatoms tested \(k\) at \(h\tau=10\) and 40, with the arrival rate set so that the predicted ratio of pairing to desorption, \(2kn\tau\), was 0.08. It gave \(k/h=0.767\) and 0.567; the elliptic formula gives 0.744 and 0.550. Both simulated values are 3% above the formula. Sampling error and the finite density were not separated.

The two contributions can now be weighed:

\[
\frac{J_1}{J_2}=\left(\frac{\tau_1}{\tau_2}\right)^2\frac{h_1}{h_2}\frac{\Lambda_2}{\Lambda_1}
=(1.10\times10^5)(0.0308)(0.743)\approx2500 .
\]

Residence alone would suppress basal nucleation by a factor of \(10^5\). Faster basal hopping gives back a factor of 32, because the few adatoms present search more sites per second. Weak binding favours a stop only if the loss of residence outweighs this gain in mobility.

## Third contribution: how quickly islands spread

A nucleus matters little unless it grows. Beside a straight edge that captures every adatom reaching it, \(D n''-n/\tau+f=0\) with \(n(0)=0\). The bounded solution is \(n=f\tau(1-e^{-x/\lambda})\), and the inflow is \(Dn'(0)=Df\tau/\lambda=f\lambda\), since \(D\tau=\lambda^2\). The edge collects what lands within one diffusion length.

An edge has two sides. A second-layer island has basal plane on both; a first-layer island has oxide outside and basal plane on its own top. In sites per second,

\[
v_2=2f\lambda_2,\qquad v_1=f(\lambda_1+\lambda_2).
\]

Using lengths in nm, \(v_2=2(0.05)(1.528)=0.153\) nm/s and \(v_1=0.05(4.876+1.528)=0.320\) nm/s.

Since \(\lambda_2\) is only 5.1 sites, the continuum step needs a check. On the lattice \(n_j=f\tau(1-q^j)\) with \(q+1/q-2=1/\lambda^2\). Writing \(s=1-q\), this becomes \(\lambda^2s^2+s-1=0\), so \(2\lambda^2s=\sqrt{1+4\lambda^2}-1\). Each side delivers \((h/4)f\tau s=f\lambda^2s\). Two equal sides plus direct landing on the edge site give

\[
v=f+2f\lambda^2s=f\sqrt{1+4\lambda^2}\approx2f\lambda\left(1+\frac1{8\lambda^2}\right),
\]

which is 0.5% above \(2f\lambda_2\).

Curvature matters more for the first layer. Around an island of radius \(R\), the outer solution is \(n=f\tau[1-K_0(r/\lambda)/K_0(R/\lambda)]\), and the inner one has \(I_0\) in place of \(K_0\). These are modified Bessel functions. The inflows are \(f\lambda K_1/K_0\) and \(f\lambda I_1/I_0\), taken at \(R/\lambda\). For \(R\gg\lambda\) the ratios are \(1+\lambda/2R\) and \(1-\lambda/2R\). The corrections cancel when both sides are basal plane, but leave \(f(\lambda_1^2-\lambda_2^2)/2R\) for the first layer, which therefore grows somewhat faster than the straight-edge formula says.

## Putting nucleation and spreading together

A point is still bare at time \(t\) if no nucleus was born close enough to reach it. Nuclei born at time \(s\) must lie within \(v(t-s)\). Their expected number is

\[
X=J\int_0^t\pi v^2(t-s)^2ds=\frac{\pi}{3}Jv^2t^3 .
\]

For random, independent births the chance of none is \(e^{-X}\). Fictitious births on covered ground do no harm: at equal speeds such a disc never leaves the region already covered. Thus

\[
\theta=1-e^{-(t/t_c)^3},\qquad t_c=\left(\frac{3}{\pi Jv^2}\right)^{1/3}.
\]

Randomly born, overlapping discs gave a simulated coverage of 0.629 at \(t_c\), against \(1-e^{-1}=0.632\).

The example has \(t_{c1}=202\) s and \(t_{c2}=4483\) s. With curved edges and the full \(k\) these become 186 s and 4477 s, so the simple first-layer time is about 8% too long relative to the curved-edge value. The simple formulas are used below.

The first layer reaches 95% when \((t/t_{c1})^3=\ln20\), at \(t_{95}=1.442\,t_{c1}\approx290\) s. The second layer then has

\[
\theta_2\approx\left(\frac{t_{95}}{t_{c2}}\right)^3
=\ln20\;\frac{J_2}{J_1}\left(\frac{v_2}{v_1}\right)^2
=\frac{3.00}{2506\times4.39}=2.7\times10^{-4}.
\]

This weighs the causes directly. Rarer nucleation contributes a factor of 2500, slower spreading a factor of 4.4. The flux cancels, because \(J\propto f^2\) and \(v^2\propto f^2\) on both surfaces. At fixed temperature, and while both layers remain limited by desorption, changing the flux alters the growth time but, with these straight-edge speeds, not the second-layer coverage at closure.

This \(\theta_2\) treats the whole surface as basal plane from time zero. In reality the basal plane appears gradually, and first-layer edges drain adatoms from it. Within the model, the formula therefore overestimates the second layer at a given time. Counting only births on basal plane that already exists gives

\[
\theta_2\approx\pi J_2v_2^2\int_0^{t}\theta_1(s)(t-s)^2ds,
\]

where \(\theta_1\) is the first-layer coverage. At \(t_{95}\) this is about 0.003%, nine times less than the simple formula, and drainage by the edges lowers it further. The simple value is kept below as an upper estimate.

## When the delay exists

For a layer growing on basal plane, \(v^2=4f^2\lambda^2=f^2h\tau\), so \(Jv^2=\pi f^4h^2\tau^3/\Lambda\). The dose, in arrivals per site, is

\[
ft_c=\left[\frac{3\Lambda}{\pi^2fh^2\tau^3}\right]^{1/3}.
\]

Two powers of \(\tau\) come from nucleation and the third from spreading. In the example \(fh_2^2\tau_2^3=1.8\times10^{-7}\), giving a dose of 224, against 10 for the first layer. Most units landing on the basal plane simply leave again.

The formula requires \(ft_c\gg1\). Islands have by then spread a distance \(vt_c=2\lambda ft_c\), which must greatly exceed \(\lambda\) if their collecting zones are to remain mostly separate. Giving the basal plane the oxide's residence time while holding \(h_2\) fixed yields a formal dose of 0.83. The greatest growth rate in the coverage law, \(1.18/t_c\) (derived below), would then be 1.4 times the arrival rate \(f\), which is impossible. Supply is now the main limit on growth, although some units still desorb before islands are numerous. The formula no longer applies there, but the long desorption-limited delay is gone, so within this model short basal residence is what produces it.

The transition is steep. With the basal diffusion barrier held at 0.30 eV, basal desorption barriers of 0.7, 0.8, 0.9 and 1.0 eV give second-layer coverages of 0.03, 0.5, 9 and 75% at first-layer closure. Like \(\theta_2\) above, these values treat the whole surface as basal plane from time zero. Counting only basal plane that already exists lowers them to about 0.003, 0.06, 1 and 14%, and the transition remains steep. The values at 1.0 eV are rough, because edge curvature and competition for adatoms matter more there. Each 0.1 eV multiplies \(\tau_2\) by \(e^{0.1/0.0862}=3.2\).

Even in the favourable case the stop is temporary. The second-layer rate is \(3t^2e^{-(t/t_c)^3}/t_c^3\). Setting its derivative to zero gives \((t/t_c)^3=2/3\), where the rate is \(1.18/t_{c2}=2.6\times10^{-4}\) layers/s, or 8% of the first layer's mean rate. The practical window lies well before \(t_{c2}\). Within it the simple formula gives a coverage rising as \(t^3\). Counting only basal plane that already exists gives a lower coverage, but one that grows by a larger factor over the same interval.

Heating has a less obvious effect. At the same flux, \(t_{95}\) is 182 s at 950 K and 442 s at 1050 K, while \(\theta_2\) at closure rises from 0.016% to 0.043%. Desorption from the basal plane is faster when hot, yet selectivity worsens. Apart from logarithms, \(t_c\propto h^{-2/3}\tau^{-1}\), so \(t_{c2}\propto e^{-0.5\,{\rm eV}/k_BT}\). If oxide diffusion dominates \(v_1\), \(t_{c1}\propto e^{-0.8\,{\rm eV}/k_BT}\). Heating reduces the magnitude of both exponents and lengthens both times, but it lengthens the first-layer time by the larger factor. This trend belongs to these barriers.

## What the model leaves out

**Overlapping collecting zones.** At \(t_{95}\) the formula asks each remaining bare site to fill at 0.62 of the direct arrival rate. That is not small, so competition for adatoms could slow the closing of the last gaps. If closure took twice as long, the simple formula would give \(\theta_2=0.22\%\): eight times larger, but still small.

**Dimer loss.** Since each pairing uses two adatoms, a moving adatom meets others at rate \(2kn\). A fixed dimer meets a third adatom at roughly half that rate, \(kn\), because only one partner now moves; this treats the dimer as a one-site target. To survive that long, its loss barrier \(E\) must satisfy \(\nu e^{-E/k_BT}\lesssim kn\), or \(E\gtrsim2.50\) eV on the basal plane and 2.33 eV on the oxide. If dimer desorption barriers were simply twice those of single units, they would be 1.4 and 2.4 eV. Basal dimers would then usually leave before growing, and the true \(J_2\) would be far below the irreversible value. That would strengthen the stop. Dimer breakup on the oxide, however, could also delay the first layer.

**Defects.** A basal-plane defect that holds a nucleus as soon as it forms bypasses the \(\tau^2\) penalty. If the basal plane existed from time zero, its island would have radius \(v_2t_{95}=44\) nm at \(t_{95}\), and setting \(1-e^{-N\pi R^2}=0.1\) would give \(N=1.7\times10^9\) cm\(^{-2}\) for 10% second-layer coverage. But an island can start only once the first layer has reached its site. This makes the mean squared radius about five times smaller, so 10% coverage needs about \(9\times10^9\) cm\(^{-2}\). Pair nucleation supplies at most \(1.3\times10^7\) cm\(^{-2}\) in the same time.

**The real case.** The site area of 0.09 nm\(^2\) is close to that of an MoS2 cell, and 1000 K with growth over minutes is a reasonable regime for MoS2 on sapphire. The barriers are model inputs, not measured binding energies. The flux corresponds to \(6\times10^{-7}\) Torr of single MoO3 molecules at 1000 K striking the surface directly. In a vapour-deposition reactor, gas transport and incomplete sticking would intervene. Besides dimer stability, an assumption that real films can easily violate is the defect-free basal plane. Point-defect densities in MoS2 are often roughly \(10^{12}\) cm\(^{-2}\) or more; if one in a hundred at that density held a nucleus, \(\theta_2\) at closure would rise to about 10%. A monolayer stop based on residence time is therefore favoured by weak basal binding, a more retentive oxide, few active defects, and an exposure that ends soon after closure.

## Numbers as computed

```
temperature 1000 K, thermal energy 0.0862 eV
site spacing 0.30 nm, attempt rate 1.0e+13 1/s
arrival 0.050 per site per s = 5.56e+13 1/(cm2 s)
precursor mass 144 u, equivalent pressure 6.00e-07 Torr
oxide: desorption 1.20 eV, diffusion 0.60 eV
oxide: residence time 1.116e-07 s, hop rate 9.465e+09 1/s
oxide: hops before desorption 1056.5, log term 9.042
oxide: diffusion length 4.876 nm
oxide: adatom density 5.581e-09 per site
oxide: nucleation 1.024e-07 per site per s
oxide: fraction of adatoms pairing 4.10e-06
oxide: dimer loss barrier needed 2.33 eV
basal: desorption 0.70 eV, diffusion 0.30 eV
basal: residence time 3.372e-10 s, hop rate 3.077e+11 1/s
basal: hops before desorption 103.7, log term 6.721
basal: diffusion length 1.528 nm
basal: adatom density 1.686e-11 per site
basal: nucleation 4.087e-11 per site per s
basal: fraction of adatoms pairing 1.64e-09
basal: dimer loss barrier needed 2.50 eV
residence ratio squared 1.096e+05
hop-rate ratio oxide/basal 0.0308
log-term ratio basal/oxide 0.7433
nucleation ratio oxide/basal 2506.2
local residence-time exponent on basal plane 1.847
edge speed layer 1: 0.3202 nm/s, layer 2: 0.1528 nm/s
t_c layer 1: 201.5 s, layer 2: 4483.1 s, ratio 22.24
dose at t_c, layer 1: 10.08, layer 2: 224.2 arrivals per site
curved-edge t_c, layer 1: 186.4 s, layer 2: 4476.9 s
time for 95% layer-1 coverage 290.5 s
layer-2 coverage then 0.0272 %, at twice the time 0.2175 %
mean growth rate before 3.270e-03 layers/s
layer-2 growth rate at 95% time 2.810e-06 layers/s
growth-rate ratio after/before 8.592e-04
layer-2 nuclei at 95% time 1.32e+07 1/cm2
radius of oldest layer-2 island 44.4 nm
closure demand / direct supply to gaps at 95% 0.619
defect nuclei giving 10% layer 2 at 95% time 1.70e+09 1/cm2
formal layer-2 dose with oxide residence time 0.833 arrivals per site
basal desorption 0.7 eV: 95% time 290.5 s, layer-2 dose 224.2, coverage 0.027 %
basal desorption 0.8 eV: 95% time 259.1 s, layer-2 dose 74.1, coverage 0.533 %
basal desorption 0.9 eV: 95% time 219.5 s, layer-2 dose 24.3, coverage 8.805 %
basal desorption 1.0 eV: 95% time 176.0 s, layer-2 dose 7.9, coverage 74.533 %
at 950 K: 95% time 182.3 s, layer-2 coverage 0.0162 %
at 1050 K: 95% time 442.5 s, layer-2 coverage 0.0434 %
simulation, 10 hops: pair coefficient/hop rate 0.7673, theory 0.7442
simulation, 40 hops: pair coefficient/hop rate 0.5665, theory 0.5502
random-disc coverage at t_c 0.6288, law 0.6321
```
